# Oxide-thickness fluctuations and the slope of column-percolation breakdown

A thin insulating film under prolonged electrical stress can break down when defects created by the stress join its two electrodes. This is the mechanism treated here. In the column model the film is divided into cubic cells of edge $a$. A column of $n$ cells conducts when all its cells are defective, and a device of $N$ columns fails when one column conducts. Each cell is defective with probability $\lambda$, independently of the others, and $\lambda$ grows during stress.

The film thickness has mean $t_0$ and a Gaussian distribution of variance $\sigma^2$. In units of cells,

$$n_0=\frac{t_0}{a},\qquad s^2=\frac{\sigma^2}{a^2},\qquad x=\ln\lambda<0 .$$

A column of thickness $t$ has $n=t/a$, and its conduction probability $\lambda^n$ is used for non-integer $n$ as well. This continuation is an assumption on which the results below rest; part (g) shows what can change when only whole cells are allowed. If $F$ is the fraction of a population of devices that has failed, the cumulative hazard and the Weibull ordinate are

$$H=-\ln(1-F),\qquad W=\ln H .$$

The effective slope is $S=dW/dx$. For a smooth film $H\simeq N\lambda^{n_0}$, so $S=n_0$.

The numerical example has $t_0=5$ nm, $a=1$ nm, $\sigma=0.2$ nm and area 100 µm². Hence $n_0=5$, $s^2=0.04$, $N=10^8$ and $\ln N=18.421$.

## (a) Which average gives the failed fraction?

**Problem.** The columns have independent thicknesses. Show that the population hazard follows from the mean of $\lambda^n$, and find the error of the approximation.

**Solution.** A column of known thickness survives with probability $1-\lambda^n$. Averaged over devices, the survival probability is the mean of a product over columns. Because the thicknesses are independent, this is the product of the means:

$$1-F=\left(1-\bar h\right)^N,\qquad \bar h=\langle\lambda^n\rangle .$$

Taking the logarithm and expanding for small $\bar h$,

$$H=-N\ln(1-\bar h)=N\bar h\left(1+\frac{\bar h}{2}+\dots\right).$$

The relative error of $H\simeq N\bar h$ is therefore about $\bar h/2\simeq H/(2N)$, or $5\times10^{-9}$ at $H=1$ in the example. The result describes a population. One device with a known thickness map has its own hazard, which need not equal the mean.

## (b) The Gaussian average and the slope

**Problem.** Evaluate $\langle\lambda^n\rangle$ and find how $S$ depends on the thickness variance.

**Solution.** Put $n=n_0+u$, where $u$ has mean zero and variance $s^2$. Then

$$\langle\lambda^n\rangle=e^{n_0x}\int_{-\infty}^{\infty}\frac{du}{\sqrt{2\pi}\,s}\,
\exp\left(xu-\frac{u^2}{2s^2}\right).$$

Completing the square in the exponent gives

$$xu-\frac{u^2}{2s^2}=-\frac{(u-s^2x)^2}{2s^2}+\frac{s^2x^2}{2},$$

as expanding the right-hand side confirms. The remaining Gaussian is normalized, so

$$\langle\lambda^n\rangle=\exp\left(n_0x+\tfrac12s^2x^2\right),\qquad
W=\ln N+n_0x+\tfrac12s^2x^2 .$$

Differentiation gives $S=n_0+s^2x$. Since $x$ is negative,

$$\boxed{S=n_0-\frac{\sigma^2}{a^2}\,|\ln\lambda|}$$

At fixed $\lambda$ the loss of slope is proportional to the thickness variance. The coefficient $|\ln\lambda|/a^2$ is not a constant of the material, because it changes as defects accumulate.

For $\ln\lambda=-3.740$ the loss is $0.04\times3.740=0.1496$. Direct summation over thickness at this $\lambda$ gives losses of 0.0374, 0.1496 and 0.3366 for $\sigma=0.1$, 0.2 and 0.3 nm, in the ratio $1:4:9$.

The failure distribution can also be tested by drawing column thicknesses and failure thresholds at random. For 8000 devices of 1000 columns with $s=0.4$, at the $\lambda$ where the formula predicts $F=0.500$, the simulated fraction is $0.504\pm0.006$. The smooth-film formula gives 0.440 there. This tests the averaging, with the column probability $\lambda^n$ taken as given.

## (c) Why the slope falls, and when the Gaussian may be used

**Problem.** Interpret $S$ as a thickness, and state what the Gaussian result requires.

**Solution.** For any thickness distribution that does not depend on $\lambda$, differentiating $W=\ln N+\ln\langle e^{nx}\rangle$ gives

$$S=\frac{\langle n\,e^{nx}\rangle}{\langle e^{nx}\rangle}.$$

The slope is the mean number of cells, weighted by each column's contribution to the hazard. Thin columns conduct more readily and carry more weight. They also need fewer defects, so their hazard varies less steeply with $\lambda$.

For the Gaussian, the completed square shows that the weighted distribution keeps its width $s$ while its centre moves to $n_0-s^2|x|$. With $\ln\lambda=-3.740$ the centre lies at 4.85 nm and the rms width is still 0.20 nm.

The Gaussian must therefore describe the real distribution around this shifted centre, and the centre must lie many widths above zero:

$$n_0-s^2|x|\gg s .$$

If $|x|$ approached $n_0/s^2$, the formula would give zero slope. That result would come from the unphysical part of the Gaussian with zero or negative thickness. In the example $n_0/s^2=125$, far from the values of $|x|$ used here.

## (d) Slope and lifetime at a fixed failure level

**Problem.** Reliability data are compared at fixed $F$. Eliminate $\lambda$, and find the effect on lifetime when $\lambda\propto(\text{time})^\alpha$ with $\alpha=0.5$.

**Solution.** From $S=n_0+s^2x$ we have $x=(S-n_0)/s^2$. Substitution into $W$ gives

$$W-\ln N=\frac{n_0(S-n_0)}{s^2}+\frac{(S-n_0)^2}{2s^2}
=\frac{(S-n_0)(S+n_0)}{2s^2}.$$

Part (c) requires $S>0$, which selects the positive root:

$$S=\sqrt{n_0^2-2s^2(\ln N-W)} .$$

For small variance this becomes $S\simeq n_0-s^2(\ln N-W)/n_0$. The loss is again proportional to the variance, and it grows towards low failure fractions, where $W$ is more negative.

At $F=1-1/e$, about 63%, $W=0$ and

$$S=\sqrt{25-0.08\times18.421}=4.850,\qquad x=\frac{4.8504-5}{0.04}=-3.740 .$$

At 1 ppm, $W=-13.816$ and $\ln N-W=32.237$, so

$$S=\sqrt{25-0.08\times32.237}=4.735,\qquad x=-6.623 .$$

Since $d\ln\lambda=\alpha\,d\ln(\text{time})$, the Weibull slope in time is $\beta=\alpha S$. It is 2.43 at 63% and 2.37 at 1 ppm, against 2.50 for the smooth film.

For the lifetime, compare rough and smooth films at the same $W$ and with the same defect-generation law. The smooth film has $x_{\rm s}=(W-\ln N)/n_0$, so

$$\frac{t_{\rm rough}}{t_{\rm smooth}}=\exp\left(\frac{x-x_{\rm s}}{\alpha}\right).$$

At 63% this is $\exp[(-3.7401+3.6841)/0.5]=0.89$. At 1 ppm it is $\exp[(-6.6227+6.4472)/0.5]=0.70$.

The Weibull plot is also curved, with $d^2W/dx^2=s^2>0$. Its tangent at 63% lies below the curve and reaches the 1 ppm level at too late a time. The tangent gives $x=-3.7401-13.816/4.8504=-6.588$ there. The extrapolated life is too long by the factor $\exp[(-6.588+6.623)/0.5]\simeq1.07$.

## (e) Constant voltage: thin spots see a higher field

**Problem.** So far $\lambda$ was the same everywhere. Suppose instead that the voltage is fixed, the local field is $E=V/t$, and the time scale of defect generation varies as $e^{-\gamma E}$. Take $E_0=V/t_0=10$ MV/cm and $\gamma=2.5$ cm/MV. How does the slope change?

**Solution.** Let $\lambda$ now denote the defect probability at the mean thickness. Since the probability varies as $(\text{time}/\tau)^\alpha$ with $\tau\propto e^{-\gamma E}$, and $E=E_0n_0/n$,

$$\lambda_{\rm loc}=\lambda\,e^{\alpha\gamma(E-E_0)}
=\lambda\exp\left[K\left(\frac{n_0}{n}-1\right)\right],\qquad K=\alpha\gamma E_0 .$$

The exponent of the column probability is

$$n\ln\lambda_{\rm loc}=nx+Kn_0-Kn=n(x-K)+Kn_0 .$$

It is still linear in $n$, so the average of part (b) applies with $x$ replaced by $x-K$. The terms $-n_0K$ and $+Kn_0$ cancel, leaving

$$W=\ln N+n_0x+\tfrac12s^2(x-K)^2,\qquad S=n_0-s^2(|\ln\lambda|+K).$$

The loss at fixed $\lambda$ remains proportional to the variance, with a larger coefficient, as long as $\lambda_{\rm loc}$ stays below one where the hazard is concentrated. Setting $K=0$ recovers part (b). Eliminating $x$ as in part (d) gives

$$S=\sqrt{n_0^2-2s^2(\ln N+n_0K-W)} .$$

Here $K=0.5\times2.5\times10=12.5$. At 63%,

$$S=\sqrt{25-0.08\,(18.421+62.5)}=4.304 .$$

The loss is 0.696, with 0.196 from $s^2|\ln\lambda|$ at $\ln\lambda=-4.894$ and 0.500 from $s^2K$. The field term is the larger one. Relative to a smooth film of thickness $t_0$ at the same voltage, the life falls to 0.089 at 63% and to 0.033 at 1 ppm.

These numbers depend on the thin tail of the Gaussian, because the hazard is now centred about 3.5 standard deviations below the mean thickness. If the Gaussian is cut off at three standard deviations, the slope at 63% is 4.53 and the life ratio 0.15. A flat distribution of the same variance gives 4.71 and 0.26. At constant voltage the variance alone therefore does not fix the loss in this example.

The formula needs $\lambda_{\rm loc}<1$ where the hazard is concentrated. At $n=4.304$, $\ln\lambda_{\rm loc}=-4.894+12.5(5/4.304-1)=-2.87$, so $\lambda_{\rm loc}\simeq0.06$. A summation with $\lambda_{\rm loc}$ capped at one also gives $S=4.304$.

Using $V/t$ as the local field further requires the thickness to vary slowly along the film on the scale of $t_0$. Neighbouring columns then no longer have independent thicknesses, which leads to the next part.

## (f) Thickness shared by many columns

**Problem.** A device consists of $P$ independent patches, each containing $M=N/P$ columns of equal thickness. For uniform $\lambda$, find the first correction to the averaged hazard.

**Solution.** For small $h=\lambda^n$ a patch survives with probability $(1-h)^M\simeq e^{-Mh}$. Survival must be averaged patch by patch, so

$$H=-P\ln\langle e^{-Mh}\rangle
= P\left[M\bar h-\tfrac12M^2\left(\langle h^2\rangle-\bar h^2\right)+\dots\right].$$

Replacing $x$ by $2x$ in the Gaussian average gives $\langle h^2\rangle=e^{2n_0x+2s^2x^2}$, while $\bar h^2=e^{2n_0x+s^2x^2}$. Their difference is $\bar h^2(e^{s^2x^2}-1)$. With $\bar H=N\bar h$ and $M\bar h=\bar H/P$,

$$W\simeq\ln\bar H-\frac{\bar H}{2P}\left(e^{s^2x^2}-1\right).$$

The hazard average is thus valid when the last term is small: at sufficiently low failure fraction, or with sufficiently many patches. For $P=1$ and $\bar H=10^{-3}$ the formula gives a correction of $-9.58\times10^{-4}$, and direct summation gives $-9.56\times10^{-4}$.

With patches 10 nm wide, $P=10^6$ and the slope at 63% stays at 4.850 for uniform $\lambda$. At constant voltage $x$ in the bracket becomes $x-K$, and $e^{s^2(x-K)^2}$ is about $2\times10^5$. The first correction to $W$ would then be about $-0.1$, but it cannot be trusted. The average of $h^2$ is centred at $n_0-2s^2|x-K|\simeq3.6$ cells, where $Mh$ is far above 1 and the expansion of $e^{-Mh}$ fails. Direct summation is needed, and it gives a slope of 4.27 instead of 4.30.

The other extreme is $P=1$, where thickness varies from device to device but not within one. At 63% the expansion parameter is not small, so the full average is needed. For uniform $\lambda$ it gives $S=4.01$, a loss of 0.99 instead of 0.15. The differing characteristic lives of the devices broaden the population's failure distribution. At 1 ppm the slope returns to 4.735, the value of part (d).

## (g) Sideways paths and other thickness distributions

**Problem.** Let a path choose among $m$ cells in each new layer. Then replace the Gaussian by other distributions of the same variance. What survives of the result for uniform $\lambda$?

**Solution.** A path has $N$ possible starting cells and $m$ choices at each of the $n-1$ later layers. To leading order in small $m\lambda$, the failure probability of a small system is the expected number of complete paths:

$$N m^{n-1}\lambda^n=\frac{N}{m}(m\lambda)^n .$$

Exact enumeration on a ring of 7 columns and 4 layers, with $m=3$ and $\lambda=10^{-5}$, gives a failure probability of $188.994\,\lambda^4$. The rule gives $7\times3^3=189$.

If the thickness is constant over the sideways extent of a path, the Gaussian average now contains $m\lambda$ in place of $\lambda$:

$$S=n_0-s^2|\ln(m\lambda)| .$$

For $m=9$ the 63% level moves to $\ln\lambda=-5.485$. Since $\ln9=2.197$, the loss due to roughness is $0.04\times3.288=0.13$ at leading order. The extra paths change this contribution little at a fixed failure level, because the same level is reached at a smaller $\lambda$.

The path count has a correction of its own. Paths that share cells are counted separately, although together they cause only one failure. For a smooth film of five layers with $m=9$ at this $\lambda$, allowing for the overlap lowers the hazard by about 5% and the slope by about 0.06. This is not negligible beside the loss due to roughness.

For a general distribution of $u=n-n_0$ with third and fourth cumulants $\kappa_3$ and $\kappa_4$, expanding $\ln\langle e^{xu}\rangle$ and differentiating gives

$$S=n_0+s^2x+\tfrac12\kappa_3x^2+\tfrac16\kappa_4x^3+\dots$$

If the distribution keeps its shape as it narrows, $\kappa_3\propto s^3$ and $\kappa_4\propto s^4$. The variance term then dominates for $s|x|\ll1$. In the example $s|x|\simeq0.75$, so shape has some influence: a flat distribution of the same variance gives $S=4.865$ at 63%, a loss of 0.135. A gamma distribution of the same variance, with skewness $-1$ and its long tail towards thin film, gives a loss of 0.24.

Whole-cell steps behave differently. Let $n=n_0\pm1$ occur with probability $s^2/2$ each, and $n=n_0$ otherwise. Then $\langle e^{xu}\rangle=1+s^2(\cosh x-1)$ and

$$S=n_0-\frac{s^2\sinh|x|}{1+s^2(\cosh x-1)} .$$

At fixed $\lambda$ and sufficiently small $s^2$ the loss is still proportional to the variance, but its coefficient is $\sinh|x|$ instead of $|x|$. Near $|x|=3.7$ this is about 20. In the example the denominator also matters, and the slope at 63% is 4.52. The coefficient $|\ln\lambda|$ therefore belongs to distributions whose individual deviations $u$, and not only their rms value, are small compared with $1/|x|$ cells, or to a Gaussian distribution.

In this example $s^2$ is the variance of the number of cells. If a Gaussian film thickness is instead rounded to the nearest whole number of cells, the loss no longer follows $\sigma^2$. For $t_0=5$ nm and $\ln\lambda=-3.740$ it is below 0.0001, 0.21 and 0.69 for $\sigma=0.1$, 0.2 and 0.3 nm. Proportionality to the variance of the film thickness therefore relies on using $\lambda^n$ for non-integer $n$.

## (h) Reading the result for a real gate oxide

**Problem.** Which of these numbers could be carried over to a thin SiO₂ gate oxide?

**Solution.** The parameters are round values in the rough regime of such an oxide under accelerated stress. The field of 10 MV/cm is a stress value, well above usual long-term operating fields. The cell edge, $\alpha$ and $\gamma$ are model parameters that would have to be fitted to the oxide in question. At constant voltage $\lambda$ is not uniform if defect generation depends on the local field. With the generation law of part (e) and a Gaussian thickness distribution, this raises the loss at 63% from 0.15 to 0.70. The second figure depends on the thin tail of the distribution, which would have to be measured. It also depends on the field law: if the logarithm of the generation time scale were linear in $1/E$ instead of $E$, with the same slope at 10 MV/cm, the loss would be 0.57. A lower operating field would reduce $K$ in proportion, if the same law and $\gamma$ still held. Differences between devices can matter as much, but their variance must be measured separately; the loss of 0.99 assumes uniform $\lambda$, an rms difference of 0.2 nm between devices and no variation within one. At constant voltage the same difference between devices would cause a larger loss. If $\alpha$ is known and $\beta/\alpha$ is read as a number of cells, the model of straight columns with independent thicknesses returns the hazard-weighted thickness at 63%, 4.85 nm for uniform $\lambda$ or 4.30 nm at constant voltage, and not the mean of 5 nm. This reading fails when thickness differs between whole devices: the slope of 4.01 found in part (f) also contains the spread of their lives.

## Computed values

```
mean thickness 5.0 nm, cell edge 1.0 nm
rms thickness fluctuation 0.20 nm; s^2 = 0.0400
area 100 um^2; columns N = 1.000e+08; ln N = 18.421
cells per column n0 = 5.00 (smooth-oxide slope)
alpha = 0.50; W at 1 ppm = -13.816
-- uniform defect probability --
63%: smooth ln lam = -3.6841
63%: rough ln lam = -3.7401, lam = 2.375e-02
63%: slope = 4.8504, loss = 0.1496
63%: Weibull slope in time = 2.4252
63%: life rough/smooth = 0.8941
1 ppm: smooth ln lam = -6.4472
1 ppm: rough ln lam = -6.6227, lam = 1.330e-03
1 ppm: slope = 4.7351, loss = 0.2649
1 ppm: Weibull slope in time = 2.3675
1 ppm: life rough/smooth = 0.7041
1 ppm life, straight line from 63% / true = 1.0709
hazard-weighted thickness at 63% = 4.8504 nm
hazard-weighted rms width = 0.2000 nm
at 63% ln lam: sigma 0.1 nm gives loss 0.0374
at 63% ln lam: sigma 0.2 nm gives loss 0.1496
at 63% ln lam: sigma 0.3 nm gives loss 0.3366
-- simulation, 1000 columns, 8000 devices --
s=0.4 K=0: F formula 0.500, simulated 0.5041 +- 0.0056, smooth 0.4403
s=0.2 K=5: F formula 0.500, simulated 0.4979 +- 0.0056, smooth 0.2500
-- constant voltage, higher field in thin spots --
field 10 MV/cm, voltage 5.0 V, gamma 2.5 cm/MV, K = 12.50
63%: ln lam = -4.894, slope = 4.304, loss = 0.696
63%: life rough/smooth = 0.0889
1 ppm: ln lam = -8.154, slope = 4.174, loss = 0.826
1 ppm: life rough/smooth = 0.0330
1 ppm life, straight line from 63% / true = 1.103
-- other neglected effects, slope at 63% unless stated --
10 nm patches (P = 1.0e+06): 4.8504
10 nm patches, constant voltage: 4.269
thickness common to device: 4.007
thickness common to device, at 1 ppm: 4.7351
patch correction to W at H=0.001, P=1: -9.556e-04 summed, -9.581e-04 formula
ring path count: 188.994 enumerated, 189 by rule
neighbour paths, m = 9: ln lam -5.485, slope 4.8685
flat thickness distribution, same variance: 4.8649
whole-cell steps, same variance: 4.5160
```
